# Effective Charge and Compensating Electron of Hydride on an Oxide Site: test program

```python
"""
Result under test: a hydride ion on an oxide site has effective charge
(-1) - (-2) = +1 and leaves one electron outside the closed shells.

A tight-binding rock-salt supercell is diagonalized. Formal ion charges
are not used there: surplus = valence electrons - 2 * (states below gap).
Site charge = core charge - electron population with those states filled.
Excess charge = site charge in the defect cell minus the perfect cell.
A separate radial equation tests binding of an electron to charge +1:
binding = m/(2 eps^2), mean radius = 3 eps/(2 m), in atomic units.
Energies of the lattice model are in eV, distances in angstrom.
"""
import itertools
import numpy as np
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.constants import physical_constants

SIDE = 8
SPACING = 2.1
METAL_LEVEL = 4.0
METAL_HOP = -0.3
# core charge, s level, p level (None: no such orbital)
SPECIES = {
    "O": (6, -18.0, -3.0),
    "H": (1, -5.0, None),
    "F": (7, -25.0, -8.0),
    "N": (5, -14.0, -2.5),
    "vacancy": (0, None, None),
    "H high level": (1, 10.0, None),
}
HOP_SS = {"O": -0.5, "F": -0.5, "N": -0.5, "H": -1.0,
          "H high level": -1.0}
HOP_SP = 1.2

sites = list(itertools.product(range(SIDE), repeat=3))
site_number = {site: i for i, site in enumerate(sites)}
offset = np.array(sites)
offset = np.minimum(offset, SIDE - offset)
distance = SPACING * np.sqrt((offset**2).sum(axis=1))
n_oxygen = sum(sum(site) % 2 == 0 for site in sites)
n_metal = len(sites) - n_oxygen


def shifted(site, step):
    return tuple((a + b) % SIDE for a, b in zip(site, step))


def solve(center, scale=1.0):
    """Levels, states, orbital owners and core charges of one supercell."""
    kind = {}
    for site in sites:
        kind[site] = "O" if sum(site) % 2 == 0 else "M"
    kind[(0, 0, 0)] = center
    orbital, levels, owner = {}, [], []
    core = np.zeros(len(sites))
    for site in sites:
        if kind[site] == "M":
            charge, s_level, p_level = 2, METAL_LEVEL, None
        else:
            charge, s_level, p_level = SPECIES[kind[site]]
        core[site_number[site]] = charge
        wanted = [] if s_level is None else [("s", s_level)]
        if p_level is not None:
            wanted += [(axis, p_level) for axis in range(3)]
        for label, level in wanted:
            orbital[site, label] = len(levels)
            levels.append(level)
            owner.append(site_number[site])
    ham = np.diag(np.array(levels, dtype=float))
    metal_steps = [step for step in itertools.product((-1, 0, 1), repeat=3)
                   if sum(abs(x) for x in step) == 2]
    for site in sites:
        if kind[site] == "M":
            i = orbital[site, "s"]
            for step in metal_steps:
                ham[i, orbital[shifted(site, step), "s"]] = METAL_HOP
            continue
        for axis in range(3):
            for sign in (-1, 1):
                step = [0, 0, 0]
                step[axis] = sign
                j = orbital[shifted(site, step), "s"]
                if (site, "s") in orbital:
                    i = orbital[site, "s"]
                    ham[i, j] = ham[j, i] = scale * HOP_SS[kind[site]]
                if (site, axis) in orbital:
                    i = orbital[site, axis]
                    ham[i, j] = ham[j, i] = scale * sign * HOP_SP
    assert np.allclose(ham, ham.T)
    energy, states = eigh(ham, overwrite_a=True, check_finite=False)
    return energy, states, np.array(owner), core


def site_charges(result, middle):
    energy, states, owner, core = result
    density = 2 * (states[:, energy < middle]**2).sum(axis=1)
    return core - np.bincount(owner, density, minlength=len(sites))


def surplus_electrons(result, middle):
    energy, _, _, core = result
    return int(core.sum()) - 2 * int((energy < middle).sum())


def gap_edges(result):
    energy, _, _, core = result
    filled = int(core.sum()) // 2
    return energy[filled - 1], energy[filled]


perfect = solve("O")
valence_top, conduction_bottom = gap_edges(perfect)
middle = (valence_top + conduction_bottom) / 2
assert conduction_bottom - valence_top > 2.0
print(f"Metal sites: {n_metal}; oxygen sites: {n_oxygen}")
print(f"Nearest metal-oxygen distance: {SPACING:.2f} angstrom")
print(f"Metal s level: {METAL_LEVEL:.1f} eV")
print(f"Oxygen s, p levels: {SPECIES['O'][1]:.1f}, "
      f"{SPECIES['O'][2]:.1f} eV")
print(f"Hydride s level: {SPECIES['H'][1]:.1f} eV")
print(f"Metal-metal hopping: {METAL_HOP:.1f} eV")
print(f"Metal-oxygen s-s, s-p hopping: {HOP_SS['O']:.1f}, "
      f"{HOP_SP:.1f} eV")
print(f"Metal-hydrogen hopping: {HOP_SS['H']:.1f} eV")
print(f"Perfect valence top: {valence_top:.3f} eV")
print(f"Perfect conduction bottom: {conduction_bottom:.3f} eV")
print(f"Perfect gap: {conduction_bottom - valence_top:.3f} eV")
print(f"Perfect valence electrons: {int(perfect[3].sum())}")
print(f"Perfect states below gap: {int((perfect[0] < middle).sum())}")

# Formal charges enter only here, as the prediction being tested.
formal_charge = {"H": -1, "F": -1, "N": -3, "vacancy": 0,
                 "H high level": 1}
hydride = None
for name, ion_charge in formal_charge.items():
    result = solve(name)
    surplus = surplus_electrons(result, middle)
    assert surplus == ion_charge - (-2), (name, surplus)
    print(f"Surplus electrons, {name} on O site: {surplus:+d}")
    if name == "H":
        hydride = result
    if name == "H high level":
        print(f"  s level in that case: {SPECIES[name][1]:.1f} eV")

below = int((hydride[0] < middle).sum())
print(f"Hydride-cell valence electrons: {int(hydride[3].sum())}")
print(f"Hydride-cell states below gap: {below}")
donor_shift = hydride[0][below] - conduction_bottom
donor_weight = np.bincount(hydride[2], hydride[1][:, below]**2,
                           minlength=len(sites))
assert abs(donor_shift) < 0.1
assert donor_weight.max() < 0.02
print(f"Surplus-electron level minus perfect edge: {donor_shift:.4f} eV")
print(f"Largest weight of that state on one site: "
      f"{donor_weight.max():.4f}")

# Local charge depends on covalency; the summed excess must not.
local_charge = []
for scale in (1.0, 0.5):
    if scale == 1.0:
        host, defect = perfect, hydride
    else:
        host, defect = solve("O", scale), solve("H", scale)
    edges = gap_edges(host)
    center_gap = sum(edges) / 2
    assert edges[1] - edges[0] > 2.0
    host_charge = site_charges(host, center_gap)
    defect_charge = site_charges(defect, center_gap)
    excess = defect_charge - host_charge
    local_charge.append(defect_charge[0])
    print(f"Metal-anion hopping factor: {scale:.1f}")
    print(f"  Local charge on O in host: {host_charge[0]:.3f} e")
    print(f"  Local charge on H: {defect_charge[0]:.3f} e")
    for radius in SPACING * np.sqrt([0, 1, 2, 4, 9]):
        enclosed = excess[distance <= radius + 1e-6].sum()
        print(f"  Excess charge within {radius:.2f} angstrom: "
              f"{enclosed:.4f} e")
    assert abs(enclosed - 1) < 0.02
assert abs(local_charge[0] - local_charge[1]) > 0.05

# Electron attracted by an isolated charge +1 in a dielectric.
mass, permittivity = 0.3, 10.0
donor_radius = permittivity / mass
points = 4000
step = 25 * donor_radius / (points + 1)
radius = step * np.arange(1, points + 1)
diagonal = 1 / (mass * step**2) - 1 / (permittivity * radius)
side = np.full(points - 1, -1 / (2 * mass * step**2))
value, wave = eigh_tridiagonal(diagonal, side, select="i",
                              select_range=(0, 0))
binding = -value[0]
mean_radius = (radius * wave[:, 0]**2).sum()
binding_formula = mass / (2 * permittivity**2)
# Grid discretization and finite outer radius set this tolerance.
assert abs(binding / binding_formula - 1) < 1e-3
assert abs(mean_radius / (1.5 * donor_radius) - 1) < 1e-3
hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
print(f"Band mass: {mass:.1f} electron masses")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Donor binding, grid: {binding * hartree:.5f} eV")
print(f"Donor binding, formula: {binding_formula * hartree:.5f} eV")
print(f"Donor radius a*: {donor_radius * bohr:.3f} angstrom")
print(f"Mean radius, grid: {mean_radius * bohr:.3f} angstrom")
print(f"Mean radius, formula: {1.5 * donor_radius * bohr:.3f} angstrom")
print("OK")
```

Printed output:

```
Metal sites: 256; oxygen sites: 256
Nearest metal-oxygen distance: 2.10 angstrom
Metal s level: 4.0 eV
Oxygen s, p levels: -18.0, -3.0 eV
Hydride s level: -5.0 eV
Metal-metal hopping: -0.3 eV
Metal-oxygen s-s, s-p hopping: -0.5, 1.2 eV
Metal-hydrogen hopping: -1.0 eV
Perfect valence top: -3.000 eV
Perfect conduction bottom: 0.877 eV
Perfect gap: 3.877 eV
Perfect valence electrons: 2048
Perfect states below gap: 1024
Surplus electrons, H on O site: +1
Surplus electrons, F on O site: +1
Surplus electrons, N on O site: -1
Surplus electrons, vacancy on O site: +2
Surplus electrons, H high level on O site: +3
  s level in that case: 10.0 eV
Hydride-cell valence electrons: 2043
Hydride-cell states below gap: 1021
Surplus-electron level minus perfect edge: 0.0168 eV
Largest weight of that state on one site: 0.0040
Metal-anion hopping factor: 1.0
  Local charge on O in host: -1.767 e
  Local charge on H: -0.882 e
  Excess charge within 0.00 angstrom: 0.8855 e
  Excess charge within 2.10 angstrom: 0.9790 e
  Excess charge within 2.97 angstrom: 0.9979 e
  Excess charge within 4.20 angstrom: 1.0023 e
  Excess charge within 6.30 angstrom: 1.0006 e
Metal-anion hopping factor: 0.5
  Local charge on O in host: -1.919 e
  Local charge on H: -0.956 e
  Excess charge within 0.00 angstrom: 0.9623 e
  Excess charge within 2.10 angstrom: 0.9982 e
  Excess charge within 2.97 angstrom: 0.9999 e
  Excess charge within 4.20 angstrom: 1.0002 e
  Excess charge within 6.30 angstrom: 1.0001 e
Band mass: 0.3 electron masses
Relative permittivity: 10.0
Donor binding, grid: 0.04082 eV
Donor binding, formula: 0.04082 eV
Donor radius a*: 17.639 angstrom
Mean radius, grid: 26.459 angstrom
Mean radius, formula: 26.459 angstrom
OK
```
